# Which Pauli factors belong in a degenerate channel's linear Boltzmann mobility?: verification in Python

```python
"""
Result under test: in linear Boltzmann transport the loss rate of a deviation is
    sum_k' S(k,k') (1 - f0') / (1 - f0),
not sum_k' S(k,k') (1 - f0').  For elastic events the Pauli factors cancel.
Symbols: f0 Fermi function, S bare transition rate, E energy above the subband
bottom (eV), mu chemical potential (eV), kT thermal energy (eV), N phonon number.
Model: lowest subband of a thin (001) Si film, infinite well, parabolic mass,
isotropic acoustic (elastic) and g-type intervalley (inelastic) scattering.
Material parameters are rough typical values.  Rates are in 1/s internally.
"""
import numpy as np
import mpmath as mp
from scipy.constants import hbar, e, m_e, k as k_B, pi
from scipy.special import expit

# ---------------------------------------------------------------- inputs
temperature = 300.0            # K
thickness = 3e-9               # m
density = 1e17                 # 1/m^2
mass_t, mass_l = 0.19 * m_e, 0.916 * m_e
mass_density, sound = 2330.0, 9000.0       # kg/m^3, m/s
acoustic_potential = 12.0                  # eV
g_coupling, g_energy = 1.1e11, 0.062       # eV/m, eV
f_coupling, f_energy = 2.0e10, 0.059       # eV/m, eV
rough_rms, rough_length = 0.3e-9, 1.5e-9   # m
nonparabolicity = 0.5                      # 1/eV

kT = k_B * temperature / e
dos = 4 * mass_t * e / (2 * pi * hbar**2)  # spin 2, valleys 2; 1/(eV m^2)


def chemical_potential(n, kt):
    x = n / (dos * kt)
    return kt * (x + np.log(-np.expm1(-x)))


mu = chemical_potential(density, kT)
overlap = 1.5 / thickness
rate_ac = (mass_t * kT * e * (acoustic_potential * e)**2 * overlap
           / (hbar**3 * mass_density * sound**2))


def optical_prefactor(coupling, energy, mass):
    return ((coupling * e)**2 * mass * overlap
            / (2 * hbar * mass_density * energy * e))


rate_g = optical_prefactor(g_coupling, g_energy, mass_t)
N_g = 1 / np.expm1(g_energy / kT)


def occ(E):
    return expit((mu - E) / kT)


def vac(E):
    return expit((E - mu) / kT)


def departure_rate(E):
    """Final-state vacancy alone: the misconception's relaxation rate."""
    return rate_ac * vac(E) + rate_g * (
        (N_g + 1) * vac(E - g_energy) * (E > g_energy) + N_g * vac(E + g_energy))


def blocked_arrival_rate(E):
    """In-scattering that one extra electron in the state shuts out."""
    return rate_ac * occ(E) + rate_g * (
        N_g * occ(E - g_energy) * (E > g_energy) + (N_g + 1) * occ(E + g_energy))


def linear_rate(E):
    """Final vacancy divided by initial vacancy."""
    return rate_ac + rate_g * (
        (N_g + 1) * vac(E - g_energy) * (E > g_energy)
        + N_g * vac(E + g_energy)) / vac(E)


def bare_rate(E):
    return rate_ac + rate_g * ((N_g + 1) * (E > g_energy) + N_g)


nodes, weights = np.polynomial.legendre.leggauss(200)


def average(func, breaks=(), mu_=None, kt=None):
    """Average of func(E) with weight E(-df0/dE), divided by integral of f0."""
    mu_ = mu if mu_ is None else mu_
    kt = kT if kt is None else kt
    top = max(mu_, 0) + 40 * kt
    edges = [0.0] + sorted(b for b in breaks if 0 < b < top) + [top]
    total = 0.0
    for a, b in zip(edges[:-1], edges[1:]):
        E = 0.5 * (b - a) * nodes + 0.5 * (a + b)
        slope = expit((mu_ - E) / kt) * expit((E - mu_) / kt) / kt
        total += 0.5 * (b - a) * np.sum(weights * E * slope * func(E))
    return total / (kt * np.logaddexp(0, mu_ / kt))


def mobility(rate, breaks=(g_energy,)):
    """cm^2/(V s)"""
    return 1e4 * e / mass_t * average(lambda E: 1 / rate(E), breaks)


# ------------------------- test: loss rate = departure + blocked arrival
E_test = np.linspace(0.001, 0.4, 300)
assert np.allclose(departure_rate(E_test) + blocked_arrival_rate(E_test),
                   linear_rate(E_test), rtol=1e-10)
short_form = rate_ac + rate_g * (
    (N_g + 1 - occ(E_test - g_energy)) * (E_test > g_energy)
    + N_g + occ(E_test + g_energy))
assert np.allclose(short_form, linear_rate(E_test), rtol=1e-10)


# ------------------------- test: nonlinear collision integral on a grid
def grid_mobility(points_per_phonon, n_angles=6):
    """Differentiate the full collision integral numerically, solve in a field."""
    p = points_per_phonon
    dE = g_energy / p
    E = (np.arange(10 * p) + 0.5) * dE
    theta = 2 * pi * np.arange(n_angles) / n_angles
    a, g = rate_ac / 1e12, rate_g / 1e12

    def collision(f):
        mean = f.mean(axis=1, keepdims=True)
        c = a * (mean * (1 - f) - f * (1 - mean))
        low, up, mlow, mup = f[:-p], f[p:], mean[:-p], mean[p:]
        c[p:] += g * (N_g * mlow * (1 - up) - (N_g + 1) * up * (1 - mlow))
        c[:-p] += g * ((N_g + 1) * mup * (1 - low) - N_g * low * (1 - mup))
        return c

    f_eq = np.repeat(occ(E)[:, None], n_angles, axis=1)
    assert np.max(np.abs(collision(f_eq))) < 1e-12      # detailed balance
    size, step = f_eq.size, 0.1   # C is quadratic: central difference is exact
    jac = np.empty((size, size))
    for i in range(size):
        plus, minus = f_eq.copy(), f_eq.copy()
        plus.flat[i] += step
        minus.flat[i] -= step
        jac[:, i] = ((collision(plus) - collision(minus)) / (2 * step)).ravel()
    vx = np.sqrt(2 * E * e / mass_t)[:, None] * np.cos(theta)[None, :]
    drive = vx * (occ(E) * vac(E) / kT)[:, None]        # field 1 V/m
    # tiny shift removes the particle-conserving null modes, which carry no current
    f1 = np.linalg.solve(jac - 1e-6 * np.eye(size), drive.ravel()) / 1e12
    return -1e4 * np.sum(vx.ravel() * f1) / np.sum(f_eq)


mob_right = mobility(linear_rate)
mob_wrong = mobility(departure_rate)
mob_bare = mobility(bare_rate)
mob_coarse, mob_fine = grid_mobility(6), grid_mobility(12)
assert abs(mob_fine / mob_right - 1) < 2e-3             # midpoint-rule error
assert abs(mob_wrong / mob_fine - 1) > 0.2
assert abs(mob_bare / mob_fine - 1) > 0.05

# ------------------------- test: elastic cancellation far from equilibrium
n_ang = 48
ang = 2 * pi * np.arange(n_ang) / n_ang


def kernel(t):
    return 1 + 0.8 * np.cos(t) + 0.1 * np.cos(2 * t)


W = kernel(ang[:, None] - ang[None, :]) / n_ang


def shell_collision(f):
    return (1 - f) * (W @ f) - f * (W @ (1 - f))


shell = 0.6 + 0.3 * np.cos(ang) + 0.05 * np.cos(2 * ang)
shell_mean = shell.mean()
start, dt, steps = np.sum(shell * np.cos(ang)), 0.02, 50
for _ in range(steps):
    k1 = shell_collision(shell)
    k2 = shell_collision(shell + dt / 2 * k1)
    k3 = shell_collision(shell + dt / 2 * k2)
    k4 = shell_collision(shell + dt * k3)
    shell = shell + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
shell_rate = -np.log(np.sum(shell * np.cos(ang)) / start) / (dt * steps)
shell_bare = np.mean(kernel(ang) * (1 - np.cos(ang)))
assert abs(shell_rate / shell_bare - 1) < 1e-6


# ------------------------- test: size of the elastic error
def elastic_error(eta):
    """Wrong/right mobility for a constant elastic rate, by quadrature."""
    wrong = average(lambda E: 1 / expit(E - eta), (max(eta, 0),), eta, 1.0)
    right = average(lambda E: np.ones_like(E), (max(eta, 0),), eta, 1.0)
    return wrong / right


def elastic_error_formula(eta):
    return float(mp.re(-mp.polylog(2, -mp.exp(eta))) / mp.log(1 + mp.exp(eta)))


for eta in (-6.0, 0.0, mu / kT, 8.0, 20.0):
    assert abs(elastic_error(eta) / elastic_error_formula(eta) - 1) < 1e-6
assert abs(elastic_error(-6.0) - 1) < 2e-3
assert abs(elastic_error(60.0) / 30.0 - 1) < 2e-3

# ------------------------- test: acoustic rate from the phonon sum
z = np.linspace(0, thickness, 1201)
prob = 2 / thickness * np.sin(pi * z / thickness)**2
dq = 0.1 * pi / thickness
qz = dq * np.arange(-400, 401)
form = np.abs(np.exp(1j * np.outer(qz, z)) @ prob * (z[1] - z[0]))**2
assert abs(np.sum(form) * dq / (2 * pi) / overlap - 1) < 1e-3
k_mu = np.sqrt(2 * mass_t * mu * e) / hbar
half = (np.arange(60) + 0.5) * pi / 60 / 2
q = np.sqrt((2 * k_mu * np.sin(half))[:, None]**2 + qz[None, :]**2)


def acoustic_ratio(temp):
    """Linear loss rate at E = mu with phonon energies kept / elastic value."""
    x = hbar * sound * q / (k_B * temp)
    n_q = 1 / np.expm1(x)
    bracket = ((n_q + 1) * expit(-x) + n_q * expit(x)) / 0.5
    assert np.allclose(bracket, 2 / np.sinh(x), rtol=1e-8, atol=1e-300)
    strength = (acoustic_potential * e)**2 * hbar * q / (2 * mass_density * sound)
    total = np.mean(np.sum(form * strength * bracket, axis=1)) * dq / (2 * pi)
    return mass_t / hbar**3 * total / (rate_ac * temp / temperature)


assert abs(acoustic_ratio(3000.0) - 1) < 2e-3
ac_room, ac_cold = acoustic_ratio(temperature), acoustic_ratio(20.0)
assert abs(ac_room - 1) < 0.05 and ac_cold < 0.5

# ------------------------- test: optical prefactor by counting lattice states
side = 600e-9
grid = 2 * pi / side * np.arange(-90, 91)
E_lat = hbar**2 * (grid[:, None]**2 + grid[None, :]**2) / (2 * mass_t) / e
count = np.sum((E_lat > 0.02) & (E_lat < 0.10))
per_state = pi * (g_coupling * e)**2 * hbar / (mass_density * g_energy * e)
rate_counted = per_state * overlap / side**2 * count / (0.08 * e)
assert abs(rate_counted / rate_g - 1) < 0.01

# ------------------------- effects left out of the model
E1 = hbar**2 * pi**2 / (2 * mass_l * thickness**2) / e
gap_second = 3 * E1
gap_primed = hbar**2 * pi**2 / (2 * mass_t * thickness**2) / e - E1
mass_primed = np.sqrt(mass_t * mass_l)


def filling(gap, dos_ratio):
    return dos_ratio * dos * kT * np.log1p(np.exp((mu - gap) / kT)) / density


fill_second = filling(gap_second, 1.0)
fill_primed = filling(gap_primed, 2 * mass_primed / mass_t)
rate_f = 4 * optical_prefactor(f_coupling, f_energy, mass_primed)
N_f = 1 / np.expm1(f_energy / kT)


def with_upper_subbands(E):
    extra = 2 / 3 * rate_ac * (E > gap_second)
    for pre, w, n_ph, gap in ((2 / 3 * rate_g, g_energy, N_g, gap_second),
                              (rate_f, f_energy, N_f, gap_primed)):
        extra = extra + pre * ((n_ph + 1 - occ(E - w)) * (E - w > gap)
                               + (n_ph + occ(E + w)) * (E + w > gap))
    return linear_rate(E) + extra


# ratio of in-well overlaps between different and equal subbands is 2/3
prob2 = 2 / thickness * np.sin(2 * pi * z / thickness)**2
assert abs(np.sum(prob * prob2) / np.sum(prob * prob) - 2 / 3) < 1e-6
upper_breaks = (g_energy, gap_second, gap_second - g_energy,
                gap_second + g_energy, gap_primed - f_energy,
                gap_primed + f_energy)
mob_upper = mobility(with_upper_subbands, upper_breaks)


def roughness_rate(E):
    """Unscreened thickness fluctuations, Gaussian correlation; elastic."""
    t = (np.arange(90) + 0.5) * pi / 90
    k2 = 2 * mass_t * np.asarray(E) * e / hbar**2
    q2 = 4 * k2[:, None] * np.sin(t / 2)**2
    spectrum = pi * (rough_rms * rough_length)**2 * np.exp(-q2 * rough_length**2 / 4)
    return (mass_t / hbar**3 * (2 * E1 * e / thickness)**2
            * np.mean(spectrum * (1 - np.cos(t)), axis=1))


mob_rough = mobility(lambda E: linear_rate(E) + roughness_rate(E))
mean_rate = average(linear_rate, (g_energy,))
mob_ee = 1e4 * e / mass_t / mean_rate
assert mob_ee <= mob_right * (1 + 1e-9)
speed = np.sqrt(2 * mu * e / mass_t)
path = speed / mean_rate
field_scale = kT / path / 1e5

# ---------------------------------------------------------------- output
print(f"temperature {temperature:.0f} K, film thickness {thickness*1e9:.1f} nm")
print(f"sheet density {density*1e-4:.1e} 1/cm2")
print(f"in-plane mass {mass_t/m_e:.3f}, normal mass {mass_l/m_e:.3f} (free mass)")
print(f"acoustic potential {acoustic_potential:.1f} eV, sound {sound:.0f} m/s")
print(f"mass density {mass_density:.0f} kg/m3")
print(f"g phonon {g_energy:.3f} eV, coupling {g_coupling*1e-2:.2e} eV/cm")
print(f"kT {kT:.5f} eV; mu {mu:.5f} eV; eta = mu/kT {mu/kT:.3f}")
print(f"density of states {dos*1e-4:.3e} 1/(eV cm2)")
print(f"acoustic bare rate {rate_ac*1e-12:.3f} 1/ps")
print(f"g-phonon rate prefactor {rate_g*1e-12:.3f} 1/ps, N {N_g:.4f}")
for energy in (0.040, 0.080):
    E = np.array([energy])
    vals = [fn(E)[0] * 1e-12 for fn in
            (departure_rate, blocked_arrival_rate, linear_rate, bare_rate)]
    print(f"E {energy:.3f} eV: occupation {occ(energy):.4f}")
    print(f"  departure {vals[0]:.3f}, blocked arrival {vals[1]:.3f} 1/ps")
    print(f"  linear loss rate {vals[2]:.3f}, no Pauli factors {vals[3]:.3f} 1/ps")
print(f"mobility, correct linear rate {mob_right:.1f} cm2/Vs")
print(f"mobility, final vacancy alone {mob_wrong:.1f} cm2/Vs")
print(f"mobility, no Pauli factors {mob_bare:.1f} cm2/Vs")
print(f"ratios to correct: vacancy alone {mob_wrong/mob_right:.3f}, "
      f"none {mob_bare/mob_right:.3f}")
print(f"grid solution, 6 points per phonon energy {mob_coarse:.2f} cm2/Vs")
print(f"grid solution, 12 points per phonon energy {mob_fine:.2f} cm2/Vs")
print(f"grid shift {mob_fine-mob_coarse:.3f} cm2/Vs")
mob_ac = 1e4 * e / mass_t / rate_ac
err = elastic_error(mu / kT)
print(f"acoustic only: correct {mob_ac:.1f}, vacancy alone {mob_ac*err:.1f} cm2/Vs")
for n_cm in (1e11, 1e12, 3e12, 1e13):
    eta = chemical_potential(n_cm * 1e4, kT) / kT
    print(f"elastic error factor, {n_cm:.0e} 1/cm2, 300 K: "
          f"eta {eta:.3f}, factor {elastic_error(eta):.3f}")
kt77 = k_B * 77 / e
eta77 = chemical_potential(density, kt77) / kt77
print(f"elastic error factor, 1e+13 1/cm2, 77 K: eta {eta77:.3f}, "
      f"factor {elastic_error(eta77):.3f}, eta/2 {eta77/2:.3f}")
print(f"displaced shell: mean occupation {shell_mean:.2f}")
print(f"  momentum decay rate / bare momentum rate {shell_rate/shell_bare:.6f}")
print(f"acoustic loss rate at mu / elastic value: 300 K {ac_room:.4f}")
print(f"  same wavevector at 20 K {ac_cold:.4f}")
print(f"second subband: gap {gap_second:.4f} eV, filling {100*fill_second:.2f} %")
print(f"primed subband: gap {gap_primed:.4f} eV, filling {100*fill_primed:.2f} %")
print(f"f phonon {f_energy:.3f} eV, coupling {f_coupling*1e-2:.1e} eV/cm")
print(f"mobility with scattering to upper subbands {mob_upper:.1f} cm2/Vs")
print(f"roughness rms {rough_rms*1e9:.1f} nm, length {rough_length*1e9:.1f} nm")
print(f"mobility with thickness fluctuations, no gate field {mob_rough:.1f} cm2/Vs")
print(f"nonparabolicity {nonparabolicity:.1f} 1/eV: mass rise near mu (with confinement energy) "
      f"{100*2*nonparabolicity*(mu+E1):.1f} %")
print(f"mobility, strong electron-electron limit {mob_ee:.1f} cm2/Vs")
print(f"collision broadening hbar*rate {hbar*mean_rate/e:.5f} eV")
print(f"mean free path at mu {path*1e9:.1f} nm")
print(f"field giving kT per mean free path {field_scale:.1f} kV/cm")
print("no test failed")
```

It prints:

```
temperature 300 K, film thickness 3.0 nm
sheet density 1.0e+13 1/cm2
in-plane mass 0.190, normal mass 0.916 (free mass)
acoustic potential 12.0 eV, sound 9000 m/s
mass density 2330 kg/m3
g phonon 0.062 eV, coupling 1.10e+09 eV/cm
kT 0.02585 eV; mu 0.06063 eV; eta = mu/kT 2.345
density of states 1.587e+14 1/(eV cm2)
acoustic bare rate 5.986 1/ps
g-phonon rate prefactor 5.506 1/ps, N 0.1000
E 0.040 eV: occupation 0.6896
  departure 2.316, blocked arrival 5.145 1/ps
  linear loss rate 7.461, no Pauli factors 6.536 1/ps
E 0.080 eV: occupation 0.3210
  departure 5.569, blocked arrival 2.633 1/ps
  linear loss rate 8.201, no Pauli factors 12.593 1/ps
mobility, correct linear rate 1076.7 cm2/Vs
mobility, final vacancy alone 1981.7 cm2/Vs
mobility, no Pauli factors 903.5 cm2/Vs
ratios to correct: vacancy alone 1.841, none 0.839
grid solution, 6 points per phonon energy 1076.90 cm2/Vs
grid solution, 12 points per phonon energy 1076.75 cm2/Vs
grid shift -0.154 cm2/Vs
acoustic only: correct 1546.5, vacancy alone 2729.9 cm2/Vs
elastic error factor, 1e+11 1/cm2, 300 K: eta -3.702, factor 1.006
elastic error factor, 1e+12 1/cm2, 300 K: eta -1.288, factor 1.063
elastic error factor, 3e+12 1/cm2, 300 K: eta 0.074, factor 1.198
elastic error factor, 1e+13 1/cm2, 300 K: eta 2.345, factor 1.765
elastic error factor, 1e+13 1/cm2, 77 K: eta 9.494, factor 4.920, eta/2 4.747
displaced shell: mean occupation 0.60
  momentum decay rate / bare momentum rate 1.000000
acoustic loss rate at mu / elastic value: 300 K 0.9824
  same wavevector at 20 K 0.2073
second subband: gap 0.1368 eV, filling 2.10 %
primed subband: gap 0.1743 eV, filling 2.21 %
f phonon 0.059 eV, coupling 2.0e+08 eV/cm
mobility with scattering to upper subbands 1018.2 cm2/Vs
roughness rms 0.3 nm, length 1.5 nm
mobility with thickness fluctuations, no gate field 944.1 cm2/Vs
nonparabolicity 0.5 1/eV: mass rise near mu (with confinement energy) 10.6 %
mobility, strong electron-electron limit 1053.5 cm2/Vs
collision broadening hbar*rate 0.00578 eV
mean free path at mu 38.1 nm
field giving kT per mean free path 6.8 kV/cm
no test failed
```
